# Equal Peaks of Conductance and Capacitance Slope in MOS Inversion: test program

```python
"""
Result under test: a MOS capacitor in inversion whose minority charge is
supplied through ONE conductance has G/w and -dC/d(ln w) peaking at the same
angular frequency w = 1/tau with the same height (C_lf - C_hf)/2.
Y = G + i w C is the measured parallel admittance per area.
C_ox oxide, C_D depletion, C_I inversion-layer capacitance, G_s supply
conductance of minority carriers.  Nodes: 0 gate, 1 surface, 2 minority
quasi-Fermi level; the bulk is ground.
Circuit units: uF/cm2, uS/cm2, rad/s.  Material parameters are rough values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
eps0 = sc.epsilon_0 / 100.0          # F/cm


def node_matrix(branches):
    """Nodal matrix from {(i, j): value}; j = None means ground."""
    m = np.zeros((3, 3))
    for (i, j), value in branches.items():
        m[i, i] += value
        if j is not None:
            m[j, j] += value
            m[i, j] -= value
            m[j, i] -= value
    return m


def network(cap, con, r_series=0.0):
    """Return a function ln(w) -> (C, G/w), found by solving the nodes."""
    def response(lnw):
        w = np.exp(lnw)
        m = con + 1j * w * cap
        y = m[0, 0] - m[0, 1:] @ np.linalg.solve(m[1:, 1:], m[1:, 0])
        y = y / (1 + r_series * y)
        return y.imag / w, y.real / w
    return response


def mos(c_ox, c_d, c_i, g_s, leak=0.0, r_series=0.0):
    cap = node_matrix({(0, 1): c_ox, (1, None): c_d, (1, 2): c_i})
    con = node_matrix({(2, None): g_s, (0, 2): leak})
    return network(cap, con, r_series)


def loss(response):
    return lambda x: response(x)[1]


def slope(response, h=1e-3):
    return lambda x: (response(x - h)[0] - response(x + h)[0]) / (2 * h)


def peak(curve, centre, half=3.0):
    """Position and height of the largest value in a window of ln(w)."""
    grid = np.linspace(centre - half, centre + half, 121)
    k = int(np.argmax([curve(x) for x in grid]))
    assert 0 < k < len(grid) - 1
    r = minimize_scalar(lambda x: -curve(x), bounds=(grid[k-1], grid[k+1]),
                        method="bounded", options={"xatol": 1e-9})
    return r.x, -r.fun


# ---- general theorem on random capacitor networks with one conductance ----
rng = np.random.default_rng(4)
worst_shift = worst_height = 0.0
n_networks = 20
for _ in range(n_networks):
    pairs = [(0, 1), (0, 2), (1, 2), (0, None), (1, None), (2, None)]
    cap = node_matrix({p: rng.uniform(0.1, 2.0) for p in pairs})
    response = network(cap, node_matrix({(2, None): 1.0}))
    xg, hg = peak(loss(response), 0.0, 5.0)
    xd, hd = peak(slope(response), 0.0, 5.0)
    k12 = cap[0, 2] - cap[0, 1] * cap[1, 2] / cap[1, 1]
    k22 = cap[2, 2] - cap[1, 2] ** 2 / cap[1, 1]
    assert abs(xg + np.log(k22)) < 1e-4
    assert abs(hg / (k12 ** 2 / k22 / 2) - 1) < 1e-6
    worst_shift = max(worst_shift, abs(xg - xd))
    worst_height = max(worst_height, abs(hd / hg - 1))
assert worst_shift < 1e-4 and worst_height < 1e-5

# ---- example: n-type In0.53Ga0.47As with Al2O3, rough typical values ----
T = 300.0
Vt = kB * T / q                      # V
t_ox, k_ox, k_s = 8e-7, 9.0, 13.9    # cm, relative permittivities
N, ni, gap = 2e16, 7e11, 0.74        # cm-3, cm-3, eV
life = 1e-9                          # s, equal electron and hole lifetimes
p_sheet, centroid, m_hole = 5e12, 2e-7, 0.45   # cm-2, cm, m0
phi_B = Vt * np.log(N / ni)
psi_s = 2 * phi_B
W = np.sqrt(2 * k_s * eps0 * psi_s / (q * N))
C_ox = k_ox * eps0 / t_ox * 1e6
C_D = k_s * eps0 / W * 1e6
dos = m_hole * m0 / (np.pi * hbar ** 2) * q * 1e-4      # 1/(eV cm2)
C_dos = q * dos * (1 - np.exp(-p_sheet / (dos * Vt))) * 1e6
C_cen = k_s * eps0 / centroid * 1e6
C_I = 1 / (1 / C_dos + 1 / C_cen)

# Density-of-states capacitance against differentiation of the 2D hole gas.
def sheet(mu):
    return dos * Vt * np.log1p(np.exp(mu / Vt))
mu0 = brentq(lambda mu: sheet(mu) - p_sheet, -1, 1)
c_numeric = q * (sheet(mu0 + 1e-5) - sheet(mu0 - 1e-5)) / 2e-5 * 1e6
assert abs(c_numeric / C_dos - 1) < 1e-5

# Supply conductance for centres at the intrinsic level, in the depletion
# approximation: short formula against the integrated generation rate.
E_i = np.sqrt(2 * q * N * phi_B / (k_s * eps0))         # V/cm
G_s = q * ni / (life * E_i) * 1e6


def recombination(x, split):
    u = (phi_B - psi_s * (1 - x / W) ** 2) / Vt
    n = ni * np.exp(u + split / (2 * Vt))
    p = ni * np.exp(-u + split / (2 * Vt))
    return (n * p - ni ** 2) / (life * (n + p + 2 * ni))


dv = 1e-4
x_mid = W * (1 - np.sqrt(0.5))
G_int = 0.0
for lo, hi in ((0, x_mid), (x_mid, W)):
    # integrate over the dimensionless depth x/W
    G_int += q * W * 1e6 * quad(
        lambda s: (recombination(s * W, dv) - recombination(s * W, -dv))
        / (2 * dv), lo / W, hi / W, epsabs=0, epsrel=1e-8, limit=200)[0]
assert abs(G_int / G_s - 1) < 0.03   # field is not constant near n = p

# Circuit formulas against numerically located peaks.
S = C_ox + C_D + C_I
dC = C_ox ** 2 * C_I / (S * (C_ox + C_D))
tau = C_I * (C_ox + C_D) / (G_s * S)
x0 = -np.log(tau)
f_m = 1 / (2 * np.pi * tau)
device = mos(C_ox, C_D, C_I, G_s)
xg, hg = peak(loss(device), x0 + 0.4)
xd, hd = peak(slope(device), x0 + 0.4)
assert abs(xg - x0) < 1e-4 and abs(xd - x0) < 1e-4
assert abs(hg / (dC / 2) - 1) < 1e-6 and abs(hd / (dC / 2) - 1) < 1e-5
C_lf, C_hf = device(x0 - 12)[0], device(x0 + 12)[0]
assert abs((C_lf - C_hf) / dC - 1) < 1e-6
for x in np.linspace(x0 - 4, x0 + 4, 33):
    assert abs(slope(device)(x) - 2 * loss(device)(x) ** 2 / dC) < 1e-6 * dC

# Widths at half height, in decades.
def width(curve, height):
    a = brentq(lambda x: curve(x) - height / 2, x0 - 4, x0)
    b = brentq(lambda x: curve(x) - height / 2, x0, x0 + 4)
    return (b - a) / np.log(10)
width_g, width_d = width(loss(device), hg), width(slope(device), hd)
assert abs(width_g - 2 * np.arccosh(2) / np.log(10)) < 1e-5
assert abs(width_d - 2 * np.arccosh(np.sqrt(2)) / np.log(10)) < 1e-5

# Limit of a very large inversion-layer capacitance.
ideal = mos(C_ox, C_D, 1e6 * C_ox, G_s)
xi, hi_ideal = peak(loss(ideal), x0)
assert abs(hi_ideal / (C_ox ** 2 / (2 * (C_ox + C_D))) - 1) < 1e-5
assert abs(np.exp(xi) * (C_ox + C_D) / G_s - 1) < 1e-4
f_ideal = np.exp(xi) / (2 * np.pi)

# Ten frequencies per decade and central differences.
h10 = np.log(10) / 10
step_factor = slope(device, h10)(x0) / hd
assert abs(step_factor - np.tanh(h10) / h10) < 1e-5

# ---- more than one time constant: parallel patches that exchange no holes ----
# Under one small gate the inversion layer equalises the minority potential,
# so these height ratios do not apply to lifetime variations within it.
def patches(fractions, factors):
    parts = [mos(C_ox, C_D, C_I, G_s * f) for f in factors]
    return lambda x: sum(a * np.array(r(x)) for a, r in zip(fractions, parts))


spread = 0.5                         # standard deviation of ln(lifetime)
nodes, weights = np.polynomial.hermite_e.hermegauss(21)
smooth = patches(weights / weights.sum(), np.exp(spread * nodes))
area2, factor2 = 0.3, 5.0
two = patches([1 - area2, area2], [1.0, factor2])
found = []
for response in (smooth, two):
    a, b = peak(loss(response), x0), peak(slope(response), x0)
    found.append((np.exp(b[0] - a[0]), b[1] / a[1]))
    assert b[1] < 0.99 * a[1]
    for x in np.linspace(x0 - 5, x0 + 5, 41):
        assert slope(response)(x) <= loss(response)(x) + 1e-7 * dC
(smooth_f, smooth_h), (two_f, two_h) = found
assert abs(smooth_f - 1) < 1e-3 and abs(two_f - 1) > 0.01

# ---- sizes of neglected effects ----
# Slow border traps: flat spread of ln(time constant), summed explicitly.
lt = np.linspace(-18, 18, 7201)
def flat_C(x):
    return np.sum(1 / (1 + np.exp(2 * (x + lt)))) * (lt[1] - lt[0])
flat_slope = (flat_C(-0.01) - flat_C(0.01)) / 0.02
flat_loss = np.sum(0.5 / np.cosh(lt)) * (lt[1] - lt[0])
assert abs(flat_loss / flat_slope - np.pi / 2) < 1e-3
border = 0.02                        # fraction of C_ox lost per decade
s_b = border * C_ox / np.log(10)
border_h = (hd + s_b * flat_slope) / (hg + s_b * flat_loss)

# Fast interface traps exchange holes with the inversion layer.
Dit, sigma, v_th = 5e12, 1e-16, 1e7  # 1/(eV cm2), cm2, cm/s
C_it = q * Dit * 1e6
t_it = 1 / (sigma * v_th * p_sheet / centroid)
trapped = mos(C_ox, C_D, C_I + C_it, G_s)
xt, ht = peak(loss(trapped), x0)
ht_d = peak(slope(trapped), x0)[1]
assert abs(ht_d / ht - 1) < 1e-5 and t_it / tau < 1e-3

# Gate leakage and series resistance together.
leak, r_s = 1e-7, 5e-3               # S/cm2, ohm cm2
real = mos(C_ox, C_D, C_I, G_s, leak * 1e6, r_s * 1e-6)
real_h = peak(slope(real), x0, 2)[1] / peak(loss(real), x0, 2)[1]
assert abs(real_h - 1) < 1e-3

# Supply by diffusion from the bulk, and delay of the generation centres.
D_p, N_t = 8.0, 1e15                 # cm2/s, cm-3
G_diff = q * ni ** 2 / N * np.sqrt(D_p / life) / Vt * 1e6
delay = (life * N_t / (4 * ni)) / tau
assert G_diff / G_s < 0.05 and delay < 0.05

# Trap-assisted tunnelling: factor on the generation rate at field E_i.
m_tun = 0.043
a_t = 4 / 3 * np.sqrt(2 * m_tun * m0) * (kB * T) ** 1.5 \
    / (q * hbar * E_i * 100)
tunnel = 1 + quad(lambda y: np.exp(y - a_t * y ** 1.5), 0, gap / 2 / Vt)[0]
fast = mos(C_ox, C_D, C_I, G_s * tunnel)
xf, hf = peak(loss(fast), x0 + np.log(tunnel))
assert abs(hf / hg - 1) < 1e-6 and abs(xf - x0 - np.log(tunnel)) < 1e-4

drift = 100 * (1.5 / T + gap / (2 * Vt * T))            # % per K, from ni
F_ox = q * (p_sheet + N * W) / (k_ox * eps0) / 1e6      # MV/cm

# ---- output ----
print(f"random networks: {n_networks}, largest ln(w) gap {worst_shift:.1e}, "
      f"height gap {worst_height:.1e}")
print(f"temperature {T:.0f} K, thermal voltage {Vt*1e3:.2f} mV")
print(f"oxide {t_ox*1e7:.0f} nm, permittivity {k_ox:.1f}; "
      f"semiconductor permittivity {k_s:.1f}")
print(f"doping {N:.1e} cm-3, n_i {ni:.1e} cm-3, gap {gap:.2f} eV")
print(f"lifetime {life*1e9:.1f} ns, hole sheet density {p_sheet:.1e} cm-2")
print(f"hole centroid {centroid*1e7:.1f} nm, hole mass {m_hole:.2f} m0")
print(f"phi_B {phi_B:.4f} V, band bending {psi_s:.4f} V, W {W*1e7:.1f} nm")
print(f"C_ox {C_ox:.4f} uF/cm2, C_D {C_D:.4f} uF/cm2")
print(f"C_I {C_I:.3f} uF/cm2 from states {C_dos:.2f} and "
      f"centroid {C_cen:.3f} uF/cm2")
print(f"field where n = p: {E_i/1e6:.4f} MV/cm")
print(f"G_s formula {G_s/1e3:.4f} mS/cm2, integrated {G_int/1e3:.4f} mS/cm2")
print(f"C_lf {C_lf:.4f} uF/cm2, C_hf {C_hf:.4f} uF/cm2, "
      f"difference {dC:.4f} uF/cm2")
print(f"tau {tau*1e6:.2f} us, w_m {1/tau:.1f} rad/s, f_m {f_m:.2f} Hz")
print(f"G/w peak: {np.exp(xg)/2/np.pi:.2f} Hz, {hg:.5f} uF/cm2")
print(f"-dC/dln(w) peak: {np.exp(xd)/2/np.pi:.2f} Hz, {hd:.5f} uF/cm2")
print(f"full widths: G/w {width_g:.4f}, -dC/dln(w) {width_d:.4f} decades")
print("f/f_m, f (Hz), C, G/w, -dC/dln(w) (uF/cm2):")
for r in (0.1, 0.3, 1.0, 3.0, 10.0):
    x = x0 + np.log(r)
    c, g = device(x)
    print(f"  {r:5.1f} {r*f_m:9.2f} {c:.4f} {g:.4f} {slope(device)(x):.4f}")
print(f"infinite C_I: peak {f_ideal:.2f} Hz, {hi_ideal:.4f} uF/cm2")
print(f"10 points per decade: derivative peak times {step_factor:.4f}")
print(f"isolated patches, lifetime spread {spread:.1f} in ln: peak frequency ratio "
      f"{smooth_f:.4f}, height ratio {smooth_h:.4f}")
print(f"two isolated patches, area {area2:.1f} with G_s x {factor2:.0f}: frequency "
      f"ratio {two_f:.4f}, height ratio {two_h:.4f}")
print(f"border traps simply added in parallel, {100*border:.0f} % of C_ox per decade: "
      f"height ratio {border_h:.4f}")
print(f"interface traps {Dit:.1e} /(eV cm2): C_it {C_it:.3f} uF/cm2")
print(f"  cross-section {sigma:.0e} cm2, thermal speed {v_th:.0e} cm/s")
print(f"  capture time {t_it*1e12:.1f} ps; peak {np.exp(xt)/2/np.pi:.2f} Hz, "
      f"{ht:.4f} uF/cm2")
print(f"leakage {leak:.0e} S/cm2 and series {r_s*1e3:.0f} mohm cm2: "
      f"1 - height ratio {1-real_h:.1e}")
print(f"diffusion supply / G_s {G_diff/G_s:.5f} (D {D_p:.0f} cm2/s)")
print(f"generation-centre delay / tau {delay:.5f} (density {N_t:.0e} cm-3)")
print(f"field-enhanced generation: rate and peak frequency x {tunnel:.2f} "
      f"(mass {m_tun:.3f} m0)")
print(f"temperature drift of peak frequency at fixed gap {drift:.2f} % per K")
print(f"oxide field {F_ox:.3f} MV/cm")
print("no test failed")
```

It prints:

```
random networks: 20, largest ln(w) gap 1.2e-06, height gap 3.3e-07
temperature 300 K, thermal voltage 25.85 mV
oxide 8 nm, permittivity 9.0; semiconductor permittivity 13.9
doping 2.0e+16 cm-3, n_i 7.0e+11 cm-3, gap 0.74 eV
lifetime 1.0 ns, hole sheet density 5.0e+12 cm-2
hole centroid 2.0 nm, hole mass 0.45 m0
phi_B 0.2652 V, band bending 0.5305 V, W 201.9 nm
C_ox 0.9961 uF/cm2, C_D 0.0610 uF/cm2
C_I 4.669 uF/cm2 from states 19.35 and centroid 6.154 uF/cm2
field where n = p: 0.0372 MV/cm
G_s formula 3.0177 mS/cm2, integrated 3.0578 mS/cm2
C_lf 0.8228 uF/cm2, C_hf 0.0575 uF/cm2, difference 0.7654 uF/cm2
tau 285.62 us, w_m 3501.2 rad/s, f_m 557.23 Hz
G/w peak: 557.23 Hz, 0.38268 uF/cm2
-dC/dln(w) peak: 557.23 Hz, 0.38268 uF/cm2
full widths: G/w 1.1439, -dC/dln(w) 0.7656 decades
f/f_m, f (Hz), C, G/w, -dC/dln(w) (uF/cm2):
    0.1     55.72 0.8152 0.0758 0.0150
    0.3    167.17 0.7596 0.2107 0.1160
    1.0    557.23 0.4401 0.3827 0.3827
    3.0   1671.68 0.1340 0.2296 0.1378
   10.0   5572.25 0.0650 0.0758 0.0150
infinite C_I: peak 454.36 Hz, 0.4693 uF/cm2
10 points per decade: derivative peak times 0.9827
isolated patches, lifetime spread 0.5 in ln: peak frequency ratio 1.0000, height ratio 0.9164
two isolated patches, area 0.3 with G_s x 5: frequency ratio 0.8944, height ratio 0.9059
border traps simply added in parallel, 2 % of C_ox per decade: height ratio 0.9875
interface traps 5.0e+12 /(eV cm2): C_it 0.801 uF/cm2
  cross-section 1e-16 cm2, thermal speed 1e+07 cm/s
  capture time 40.0 ps; peak 542.16 Hz, 0.3933 uF/cm2
leakage 1e-07 S/cm2 and series 5 mohm cm2: 1 - height ratio 7.5e-05
diffusion supply / G_s 0.00450 (D 8 cm2/s)
generation-centre delay / tau 0.00125 (density 1e+15 cm-3)
field-enhanced generation: rate and peak frequency x 2.19 (mass 0.043 m0)
temperature drift of peak frequency at fixed gap 5.27 % per K
oxide field 1.086 MV/cm
no test failed
```
